# Why the dark 2Ag state of polyenes drops below 1Bu: verification in Python

```python
"""Result under test: in a half-filled chain with alternating hoppings t1, t2 and
H = hopping + (U/2) sum_ij v_ij (n_i-1)(n_j-1),  v_ij = 1/(1+|i-j|),
the dark even singlet 2Ag becomes a singlet-coupled triplet pair and falls below
the bright odd singlet 1Bu as U grows. Static singles miss this; an
energy-dependent kernel, obtained by folding, restores the root.
Symbols: u = U - V12 = U/2 (effective repulsion of one double bond), TT = triplet
pair, T1 = lowest triplet, W = interaction operator divided by U.
All energies are in units of t1 = 1; lengths are in site spacings.
Symmetry label: (S(S+1), chain-reversal parity, particle-hole parity).
"""
from itertools import combinations
import numpy as np
from scipy.optimize import brentq

COV_AG = (0, 1, 1)       # class of the ground state
ION_AG = (0, 1, -1)
ION_BU = (0, -1, -1)     # class reached by light


class Chain:
    def __init__(self, n):
        self.n = n
        self.strings = list(combinations(range(n), n // 2))
        self.index = {s: k for k, s in enumerate(self.strings)}
        m = len(self.strings)
        self.eye = np.eye(m)
        self.ob = np.zeros((n, n, m, m))     # one-spin operators c+_p c_q
        for k, s in enumerate(self.strings):
            for q in s:
                rest = tuple(x for x in s if x != q)
                for p in range(n):
                    if p in rest:
                        continue
                    new = tuple(sorted(rest + (p,)))
                    sign = (-1) ** (s.index(q) + sum(x < p for x in rest))
                    self.ob[p, q, self.index[new], k] = sign
        occ = np.array([[i in s for i in range(n)] for s in self.strings], float)
        charge = (occ[:, None, :] + occ[None, :, :] - 1).reshape(m * m, n)
        site = np.arange(n)
        self.v = 1 / (1 + abs(site[:, None] - site[None, :]))
        self.w = 0.5 * np.einsum('ki,ij,kj->k', charge, self.v, charge)
        self.dip = charge @ (site - (n - 1) / 2)
        self.kin = [self.spin_sum(self.bond_hop(r)) for r in (0, 1)]
        spin2 = (n // 2) * np.eye(m * m)
        for i in range(n):
            for j in range(n):
                spin2 -= np.kron(self.ob[j, i], self.ob[i, j])
        self.spin2 = spin2
        rev = np.zeros((m, m))
        hole = np.zeros((m, m))
        for k, s in enumerate(self.strings):
            rev[self.index[tuple(sorted(n - 1 - x for x in s))], k] = 1
            hole[self.index[tuple(x for x in range(n) if x not in s)], k] = 1
        label = spin2 + 0.1 * np.kron(rev, rev) + 0.03 * np.kron(hole, hole)
        val, vec = np.linalg.eigh(label)
        self.sec = {}
        for ss in (0, 2, 6):
            for p in (1, -1):
                for c in (1, -1):
                    pick = abs(val - (ss + 0.1 * p + 0.03 * c)) < 1e-6
                    if pick.any():
                        self.sec[ss, p, c] = vec[:, pick]

    def bond_hop(self, start):
        out = np.zeros_like(self.eye)
        for i in range(start, self.n - 1, 2):
            out -= self.ob[i, i + 1] + self.ob[i + 1, i]
        return out

    def spin_sum(self, x):
        return np.kron(x, self.eye) + np.kron(self.eye, x)

    def ham(self, U, t2):
        return self.kin[0] + t2 * self.kin[1] + np.diag(U * self.w)

    def solve(self, U, t2, key):
        b = self.sec[key]
        e, c = np.linalg.eigh(b.T @ self.ham(U, t2) @ b)
        return e, b @ c

    def lowest(self, U, t2, ss):
        return min(self.solve(U, t2, k)[0][0] for k in self.sec if k[0] == ss)

    def levels(self, U, t2):
        ag = self.solve(U, t2, COV_AG)[0]
        bu = self.solve(U, t2, ION_BU)[0]
        return self.lowest(U, t2, 2) - ag[0], ag[1] - ag[0], bu[0] - ag[0]

    def gap(self, U, t2):
        ag = self.solve(U, t2, COV_AG)[0]
        return ag[1] - self.solve(U, t2, ION_BU)[0][0]


two, four, six = Chain(2), Chain(4), Chain(6)
t2 = 0.8
print(f"hoppings: t1 = 1, t2 = {t2} (unit of energy: t1)")

# One double bond: closed formulas against diagonalization.
for U in (0.5, 3.0, 7.0):
    u = U / 2
    R = np.sqrt(u * u + 16)
    g0 = two.solve(U, 0, COV_AG)[0][0]
    assert abs(two.lowest(U, 0, 2) - g0 - (R - u) / 2) < 1e-10
    assert abs(two.solve(U, 0, ION_BU)[0][0] - g0 - (R + u) / 2) < 1e-10


def isolated_gap(U):
    g0 = two.solve(U, 0, COV_AG)[0][0]
    return 2 * (two.lowest(U, 0, 2) - g0) - (two.solve(U, 0, ION_BU)[0][0] - g0)


U_iso = brentq(isolated_gap, 0.1, 10)
assert abs(U_iso - 2 * np.sqrt(2)) < 1e-8
e_iso = two.lowest(U_iso, 0, 2) - two.solve(U_iso, 0, COV_AG)[0][0]
print(f"isolated bonds: crossing U = {U_iso:.4f} t1, u = {U_iso/2:.4f} t1")
print(f"isolated bonds: E_T = {e_iso:.4f} t1, 2E_T = E_B = {2*e_iso:.4f} t1")

# Explicit triplet pair on bonds (0,1) and (2,3).
TT = np.zeros(len(four.w))
for up in four.strings:
    dn = tuple(x for x in range(4) if x not in up)
    amp = 1 / np.sqrt(3) if up in ((0, 1), (2, 3)) else -0.5 / np.sqrt(3)
    sign = (-1) ** sum(d < a for d in dn for a in up)
    TT[four.index[up] * len(four.strings) + four.index[dn]] = sign * amp
assert abs(TT @ TT - 1) < 1e-12
assert np.linalg.norm(four.spin2 @ TT) < 1e-12
for U in (1.0, 5.0):
    assert np.linalg.norm(four.ham(U, 0) @ TT) < 1e-12
    assert abs(four.lowest(U, t2, 6)) < 1e-10       # quintet: hopping blocked

# Second-order shift of the pair from the central hopping.
U_pt, small = 6.0, 0.02
ct_states = [(a, b) for a in (0, 1) for b in (2, 3)]
ct = np.zeros((4, 4))
for i, (a, b) in enumerate(ct_states):
    for j, (c, d) in enumerate(ct_states):
        if i == j:
            ct[i, j] = U_pt * (1 - four.v[a, b])
        elif a == c or b == d:
            ct[i, j] = -1
k = ct_states.index((1, 2))
g = np.linalg.inv(ct)[k, k]
shift = four.solve(U_pt, small, COV_AG)[0][1]
assert abs(shift / (-3 * small**2 * g) - 1) < 0.01
print(f"pair shift at U = {U_pt:.0f} t1: g = {g:.4f} /t1, lowest CT = "
      f"{np.linalg.eigvalsh(ct)[0]:.4f} t1")
print(f"  t2 = {small} t1: shift exact {shift:.4e} t1, "
      f"formula {-3*small**2*g:.4e} t1")


def pair_weight(U, hop):
    return (TT @ four.solve(U, hop, COV_AG)[1][:, 1]) ** 2


print("4 sites: U, E(T1), 2E(T1), E(2Ag), E(1Bu) in t1; TT weight of 2Ag")
for U in (0.0, 1.0, 2.0, 3.0, 4.0, 5.0, 6.0):
    et, ea, eb = four.levels(U, t2)
    print(f"  {U:.1f} {et:8.4f} {2*et:8.4f} {ea:8.4f} {eb:8.4f} "
          f"{pair_weight(U, t2):8.4f}")
assert pair_weight(6.0, t2) > pair_weight(0.0, t2)

# Crossings, with a scan to check that only one occurs.
crossing = {}
for chain in (four, six):
    scan = [chain.gap(U, t2) for U in np.linspace(0.05, 10, 31)]
    assert scan[0] > 0 > scan[-1]
    assert np.count_nonzero(np.diff(np.sign(scan))) == 1
    Uc = brentq(lambda U: chain.gap(U, t2), 0.05, 10)
    crossing[chain.n] = Uc
    et, ea, eb = chain.levels(Uc, t2)
    print(f"{chain.n} sites: crossing U = {Uc:.4f} t1, E(2Ag) = E(1Bu) = "
          f"{ea:.4f} t1")
    print(f"  E(T1) = {et:.4f} t1, E(2Ag)/E(T1) = {ea/et:.4f}")

# Cause of the crossing: interaction content of the states.
Uc = crossing[4]
ea_all, va = four.solve(Uc, t2, COV_AG)
eb_all, vb = four.solve(Uc, t2, ION_BU)
E0, ground, dark, bright = ea_all[0], va[:, 0], va[:, 1], vb[:, 0]
assert four.solve(Uc, t2, ION_AG)[0][0] > ea_all[1]
w0, wa, wb = [x @ (four.w * x) for x in (ground, dark, bright)]
d = 1e-4
plus, minus = four.levels(Uc + d, t2), four.levels(Uc - d, t2)
assert abs((plus[1] - minus[1]) / (2 * d) - (wa - w0)) < 1e-6
assert abs((plus[2] - minus[2]) / (2 * d) - (wb - w0)) < 1e-6
assert wa < wb
print("4 sites at the crossing:")
print(f"  <W>: ground {w0:.4f}, 2Ag {wa:.4f}, 1Bu {wb:.4f} (no unit)")
print(f"  dE/dU: 2Ag {wa-w0:.4f}, 1Bu {wb-w0:.4f} (no unit)")
dip_a = abs(ground @ (four.dip * dark))
dip_b = abs(ground @ (four.dip * bright))
assert dip_a < 1e-9 and dip_b > 0.1
share = dip_b**2 / (ground @ (four.dip**2 * ground))
print(f"  transition dipole: 2Ag {dip_a:.4f}, 1Bu {dip_b:.4f} site spacings")
print(f"  1Bu share of total dipole strength: {share:.4f}")
print(f"  TT weight of 2Ag: {pair_weight(Uc, t2):.4f}")
print(f"  quintet energy: {-E0:.4f} t1, above 2Ag by {-ea_all[1]:.4f} t1")

# Hartree-Fock reference and static singles.
hop = np.zeros((4, 4))
for i, t in enumerate((1, t2, 1)):
    hop[i, i + 1] = hop[i + 1, i] = -t
density = np.eye(4) / 2
for _ in range(300):
    fock = hop - Uc * four.v * (density - np.eye(4) / 2)
    orb = np.linalg.eigh(fock)[1]
    density = orb[:, :2] @ orb[:, :2].T
string_fock = np.einsum('pq,pqab->ab', fock, four.ob)
string_ground = np.linalg.eigh(string_fock)[1][:, 0]
hf = np.kron(string_ground, string_ground)
H = four.ham(Uc, t2)
E_hf = hf @ H @ hf
singles = []
for i in (0, 1):
    for a in (2, 3):
        op = np.einsum('p,q,pqab->ab', orb[:, a], orb[:, i], four.ob)
        singles.append(four.spin_sum(op) @ hf / np.sqrt(2))
singles = np.array(singles).T
assert np.allclose(singles.T @ singles, np.eye(4), atol=1e-10)
assert np.max(abs(hf @ H @ singles)) < 1e-8        # stationary reference


def singles_in(key):
    left, sv, _ = np.linalg.svd(four.sec[key].T @ singles)
    count = int(np.sum(sv > 0.5))
    return left, count


static = {}
for key in (COV_AG, ION_BU):
    left, count = singles_in(key)
    basis = four.sec[key] @ left[:, :count]
    static[key] = np.linalg.eigvalsh(basis.T @ H @ basis)[0] - E_hf
assert static[COV_AG] > static[ION_BU]
print(f"  static singles: Ag {static[COV_AG]:.4f} t1, Bu "
      f"{static[ION_BU]:.4f} t1")

# Fold every other configuration of the class into its only single excitation.
left, count = singles_in(COV_AG)
assert count == 1
Hs = left.T @ four.sec[COV_AG].T @ H @ four.sec[COV_AG] @ left
A = Hs[0, 0]
poles, qvec = np.linalg.eigh(Hs[1:, 1:])
c = Hs[0, 1:] @ qvec


def folded(E):
    return E - A - np.sum(c**2 / (E - poles))


root = brentq(folded, poles[0] + 1e-9, poles[1] - 1e-9, xtol=1e-13)
assert abs(root - ea_all[1]) < 1e-8
Z = 1 / (1 + np.sum(c**2 / (root - poles) ** 2))
single = four.sec[COV_AG] @ left[:, 0]
assert abs(Z - (single @ dark) ** 2) < 1e-6
print(f"  covalent Ag class: {count} single among {len(Hs)} configurations")
print(f"  bare single A - E0 = {A-E0:.4f} t1")
print(f"  next kernel pole D1 - E0 = {poles[1]-E0:.4f} t1, coupling "
      f"{abs(c[1]):.4f} t1")
print(f"  folded root - E0 = {root-E0:.4f} t1, singles weight Z = {Z:.4f}")

# Departure from twice the triplet energy as the bonds are coupled.
U_fix = 4.0
print(f"4 sites, U = {U_fix:.0f} t1: t2, E(T1), E(2Ag) in t1; ratio; TT weight")
ratios = []
for h in (0.05, 0.2, 0.4, 0.6, 0.8, 1.0):
    et, ea, eb = four.levels(U_fix, h)
    ratios.append(ea / et)
    print(f"  {h:.2f} {et:8.4f} {ea:8.4f} {ea/et:8.4f} "
          f"{pair_weight(U_fix, h):8.4f}")
assert abs(ratios[0] - 2) < 0.1
et, ea, eb = six.levels(U_fix, t2)
print(f"6 sites, U = {U_fix:.0f} t1, t2 = {t2} t1: E(T1) = {et:.4f} t1,")
print(f"  E(2Ag) = {ea:.4f} t1, E(1Bu) = {eb:.4f} t1, ratio = {ea/et:.4f}")
print("OK")
```

Printed output:

```
hoppings: t1 = 1, t2 = 0.8 (unit of energy: t1)
isolated bonds: crossing U = 2.8284 t1, u = 1.4142 t1
isolated bonds: E_T = 1.4142 t1, 2E_T = E_B = 2.8284 t1
pair shift at U = 6 t1: g = 0.4103 /t1, lowest CT = 1.7192 t1
  t2 = 0.02 t1: shift exact -4.9215e-04 t1, formula -4.9231e-04 t1
4 sites: U, E(T1), 2E(T1), E(2Ag), E(1Bu) in t1; TT weight of 2Ag
  0.0   1.3541   2.7081   2.1541   1.3541   0.0892
  1.0   1.2430   2.4859   2.2088   1.5880   0.2469
  2.0   1.1336   2.2672   2.1629   1.8570   0.4314
  3.0   1.0293   2.0587   2.0561   2.1635   0.5855
  4.0   0.9331   1.8661   1.9203   2.5055   0.6963
  5.0   0.8465   1.6930   1.7772   2.8792   0.7715
  6.0   0.7699   1.5398   1.6387   3.2797   0.8224
4 sites: crossing U = 2.7574 t1, E(2Ag) = E(1Bu) = 2.0857 t1
  E(T1) = 1.0540 t1, E(2Ag)/E(T1) = 1.9789
6 sites: crossing U = 2.7215 t1, E(2Ag) = E(1Bu) = 1.7301 t1
  E(T1) = 0.8794 t1, E(2Ag)/E(T1) = 1.9674
4 sites at the crossing:
  <W>: ground 0.3582, 2Ag 0.2401, 1Bu 0.6742 (no unit)
  dE/dU: 2Ag -0.1181, 1Bu 0.3160 (no unit)
  transition dipole: 2Ag 0.0000, 1Bu 0.9495 site spacings
  1Bu share of total dipole strength: 0.9519
  TT weight of 2Ag: 0.5521
  quintet energy: 3.1053 t1, above 2Ag by 1.0196 t1
  static singles: Ag 2.4989 t1, Bu 1.9347 t1
  covalent Ag class: 1 single among 9 configurations
  bare single A - E0 = 2.7165 t1
  next kernel pole D1 - E0 = 2.7285 t1, coupling 0.5645 t1
  folded root - E0 = 2.0857 t1, singles weight Z = 0.5487
4 sites, U = 4 t1: t2, E(T1), E(2Ag) in t1; ratio; TT weight
  0.05   1.2361   2.4669   1.9957   0.9884
  0.20   1.2171   2.3854   1.9600   0.8836
  0.40   1.1560   2.2195   1.9200   0.7796
  0.60   1.0574   2.0558   1.9443   0.7287
  0.80   0.9331   1.9203   2.0581   0.6963
  1.00   0.7997   1.8248   2.2819   0.6654
6 sites, U = 4 t1, t2 = 0.8 t1: E(T1) = 0.7893 t1,
  E(2Ag) = 1.6100 t1, E(1Bu) = 2.1571 t1, ratio = 2.0398
OK
```
